# Depletion-Width Change from Luminescence Intensity in the Dead-Layer Model

## Problem

An n-type semiconductor carries a thin transparent metal contact. Light of a wavelength that is strongly absorbed enters through the contact, and the luminescence that comes back out through it is recorded. Below the contact lies a depletion layer of width $W$. Its electric field separates electrons from holes before they can recombine, so the layer absorbs light but does not emit. It is called a dead layer for this reason.

The absorption coefficient is $\alpha$ for the exciting light and $\beta$ for the emitted light. Their sum is $K=\alpha+\beta=1.0\times10^{5}\ \mathrm{cm^{-1}}$. When the voltage on the contact is changed, the luminescence rises by 20 percent. The incident power and the optical arrangement stay the same.

(a) By how much has the depletion layer shrunk?

(b) Holes diffuse before they recombine, and the edge of a depletion layer is not sharp. Do these facts alter the answer?

(c) Take rough typical values for n-type GaAs under green light: $\alpha=9\times10^4\ \mathrm{cm^{-1}}$, $\beta=1\times10^4\ \mathrm{cm^{-1}}$, donor density $N=10^{17}\ \mathrm{cm^{-3}}$, dielectric constant $\varepsilon=12.9$, temperature 300 K. The band bending is 0.80 eV at first. What change of voltage produces the 20 percent rise?

Depth $x$ is measured inward from the semiconductor surface. Light is taken to travel along the normal in both directions, and the sample is much thicker than every absorption or diffusion length. Excitation is weak enough for the emission to be proportional to the hole density. Throughout, $W$ means the width while the measuring light is on.

## First estimate by scaling

Suppose the dead layer becomes thinner by a small amount $\delta$. The exciting light then crosses less dead material on its way in, which raises the useful excitation by the fraction $\alpha\delta$. The emitted light crosses less material on its way out, which raises the escaping fraction by $\beta\delta$. To first order the two gains add:

$$\frac{\Delta I}{I}\approx(\alpha+\beta)\,\delta=K\delta .$$

The length that sets the scale is $1/K=10^{-5}$ cm, or 100 nm. A rise of one fifth therefore needs about one fifth of this length:

$$\delta\approx\frac{0.20}{K}=20\ \mathrm{nm}.$$

The estimate treats the attenuation as a straight line over the whole change. The exact solution replaces the line by the actual exponential.

## Exact solution without diffusion

Let $\Phi$ be the flux of exciting photons that enters the semiconductor. At depth $x$ the remaining flux is $\Phi e^{-\alpha x}$. The number of pairs created per unit volume and time is the rate at which this flux decreases with depth:

$$G(x)=-\frac{d}{dx}\left(\Phi e^{-\alpha x}\right)=\alpha\Phi e^{-\alpha x}.$$

If a pair recombines where it was made, a photon emitted there reaches the surface with probability factor $e^{-\beta x}$. Let $C$ contain everything that does not depend on $W$: the fraction of recombination that is radiative, the transmission of the surface and contact, and the response of the detector. Pairs made at $x<W$ contribute nothing, so

$$I(W)=C\int_W^\infty \alpha\Phi e^{-\alpha x}e^{-\beta x}\,dx
=C\alpha\Phi\left[-\frac{e^{-Kx}}{K}\right]_W^\infty
=\frac{C\alpha\Phi}{K}\,e^{-KW}.$$

The upper limit gives zero, and the lower limit gives the positive result. Now let the width change from $W_1$ to $W_2$ while $C$, $\alpha$, $\beta$ and $\Phi$ are held fixed. The prefactor cancels in the ratio:

$$\frac{I_2}{I_1}=\frac{e^{-KW_2}}{e^{-KW_1}}=e^{K(W_1-W_2)}.$$

Taking the natural logarithm and dividing by $K$ gives

$$\boxed{W_1-W_2=\frac{1}{K}\ln\frac{I_2}{I_1}}$$

A brighter signal makes the right side positive, so $W_2<W_1$: the layer has shrunk. For the stated rise, $\ln1.20=0.1823$, and

$$W_1-W_2=\frac{0.1823}{1.0\times10^5\ \mathrm{cm^{-1}}}
=1.82\times10^{-6}\ \mathrm{cm}\approx18\ \mathrm{nm}.$$

This answers part (a). Neither width was needed, and neither can be recovered from the ratio. Only their difference enters.

## Comparison of the estimate with the exact result

The estimate of 20 nm is about 10 percent above the exact value. With $r=I_2/I_1=1+s$, the expansion

$$\ln(1+s)=s-\frac{s^2}{2}+\frac{s^3}{3}-\cdots$$

shows where the difference comes from. For $s=0.20$ the first term is 0.200, the second takes away 0.020, and the third restores 0.003. The sum, 0.183, is already close to the full logarithm. The scaling estimate kept the first term alone. Physically, the signal grows as the layer shrinks, so each further nanometre adds more signal than the one before, and fewer nanometres are needed.

For a fall of 20 percent the ratio is 0.80, and the layer grows by

$$W_2-W_1=-\frac{\ln0.80}{K}=22.3\ \mathrm{nm}.$$

Here the linear estimate is too small. A rise and a fall of 20 percent are not inverse operations, since $1.20\times0.80=0.96$. To return from 1.20 to 1.00 the signal must fall by one sixth, and the width then changes back by the original 18 nm.

## Diffusion with a sharp edge

Holes made below the layer may wander before they recombine. Let $D$ be their diffusivity, $\tau$ their lifetime and $L=\sqrt{D\tau}$ their diffusion length. Put $x=W+y$, so that $y$ is the distance below the edge. The steady hole density $p$ obeys

$$D\frac{d^2p}{dy^2}-\frac{p}{\tau}+g\,e^{-\alpha y}=0,
\qquad g=\alpha\Phi e^{-\alpha W}.$$

A hole that reaches the edge is swept to the contact, so $p=0$ at $y=0$. Far below, $p$ must vanish.

Try a particular solution $Pe^{-\alpha y}$. Substitution gives $P(D\alpha^2-1/\tau)+g=0$. Multiplying by $\tau$ and using $D\tau=L^2$, we find $P=-g\tau/(\alpha^2L^2-1)$. The homogeneous solution that decays with depth is $e^{-y/L}$, and its coefficient must be $-P$ to satisfy $p(0)=0$. Hence

$$p(y)=\frac{g\tau}{\alpha^2L^2-1}\left(e^{-y/L}-e^{-\alpha y}\right).$$

At $\alpha L=1$ both numerator and denominator vanish, and the limit is finite. The emission is $C\int_0^\infty (p/\tau)\,e^{-\beta(W+y)}dy$. The two exponentials integrate to

$$\frac{1}{\beta+1/L}-\frac{1}{\alpha+\beta}
=\frac{L}{1+\beta L}-\frac1K
=\frac{KL-1-\beta L}{K(1+\beta L)}
=\frac{\alpha L-1}{K(1+\beta L)}.$$

Since $\alpha^2L^2-1=(\alpha L-1)(\alpha L+1)$, one factor cancels and

$$I(W)=\frac{C\alpha\Phi}{K}\,
\frac{e^{-KW}}{(1+\alpha L)(1+\beta L)}.$$

For $L\to0$ this returns the earlier formula. With $L=1000$ nm and the absorption coefficients of part (c), $\alpha L=9$ and $\beta L=1$. Diffusion then lowers the signal by a factor $10\times2=20$, because many holes reach the edge and are lost, and the others recombine deeper. The exponential in $W$ is untouched, and so is the ratio.

## The soft edge

In a real depletion layer the electron density falls smoothly. Let $E(x)$ be the upward bending of the electron energy and $u=E/kT$, where $k$ is Boltzmann's constant and $T$ the temperature. With Boltzmann statistics the electron density is $n=Ne^{-u}$, and the charge density is $eN(1-e^{-u})$, with $e>0$. The electrostatic potential $\phi$ satisfies $\phi''=-4\pi eN(1-e^{-u})/\varepsilon$ in Gaussian units. Since the electron energy is $-e\phi$, the two minus signs cancel:

$$u''=\frac{1-e^{-u}}{L_D^2},\qquad
L_D^2=\frac{\varepsilon kT}{4\pi e^2N}.$$

The length $L_D$ is the Debye length. The depth $x$ does not appear explicitly in this equation. A larger bending at the surface therefore gives the same curve, moved bodily inward.

To find the distance moved, multiply by $u'$ and integrate from the bulk, where $u=u'=0$:

$$\frac{(u')^2}{2}=\frac{u+e^{-u}-1}{L_D^2}.$$

Where $u\gg1$ the term $e^{-u}$ can be dropped. The bending decreases with depth, so $u'=-\sqrt{2(u-1)}/L_D$, and therefore

$$\frac{d}{dx}\sqrt{u-1}=\frac{u'}{2\sqrt{u-1}}=-\frac{1}{\sqrt2\,L_D}.$$

Thus $\sqrt{u-1}$ falls along a straight line. Define $W$ as the depth at which this line, continued from the surface, reaches zero. With surface bending $E_b=kTu_s$,

$$W=L_D\sqrt{2(u_s-1)}
=\sqrt{\frac{\varepsilon(E_b-kT)}{2\pi e^2N}}.$$

The subtraction of $kT$ is the mark of the soft edge.

The holes are drawn toward the surface by the same bending. Their flux and their balance are

$$J=-D\,(p'-u'p),\qquad
J'=\alpha\Phi e^{-\alpha x}-\frac{p\,e^{-u}}{\tau}.$$

The flux vanishes for $p\propto e^{u}$, as equilibrium requires. The recombination rate is taken to be proportional to the electron density, hence the factor $e^{-u}$. This is right for radiative recombination; recombination through traps may fall less steeply. The scaling argument below needs only that the rate be $p$ times some function of $u$. Put $x=W+y$ and $p=\Phi e^{-\alpha W}q(y)$. The common factor $\Phi e^{-\alpha W}$ cancels from the balance, and $u$ depends on $y$ alone. The equation for $q$ then contains no $W$. The emission carries another factor $e^{-\beta W}$ from the escape weight, so again $I\propto e^{-KW}$.

One trace of $W$ is left: the surface lies at $y=-W$. Its influence is small when the contact removes the holes that reach it and the bending is many times $kT$, since a hole near the surface finds almost no electrons there and must climb the whole bending to return to the edge.

This last argument is approximate, so it was tested by solving the potential and hole equations numerically for the two bendings found in the next section. At the surface, holes were removed at the rate $vp$. The three cases were $L=1000$ nm with $v=10^7$ cm/s, $L=300$ nm with the same $v$, and $L=1000$ nm with $v=10^5$ cm/s. Each gave an intensity ratio of 1.200. The answer to part (b) is that, for strong bending, diffusion and the soft edge leave the inferred shrinkage unchanged.

The law loses its basis near flat bands. When the bending goes from 0.070 to 0.029 eV, the width formula still claims a shrinkage of 18.2 nm, but the numerical ratio for $L=1000$ nm and $v=10^7$ cm/s is 1.15 and not 1.20. Two approximations fail together here: the surface is no longer remote, and $e^{-u}$ is no longer negligible at the surface. The potential curve in fact moves only 15.4 nm, which alone would give 1.17; the surface accounts for the rest. The share of the surface depends strongly on $v$: for $v=10^5$ cm/s the same change of bending gives a ratio of about 2.3, so the error can have either sign.

## The voltage change

At 300 K, $kT=0.02585$ eV, and the Debye length is 13.6 nm. The initial width is

$$W_1=13.58\ \mathrm{nm}\times
\sqrt{2\left(\frac{0.800}{0.02585}-1\right)}\approx105\ \mathrm{nm}.$$

After the shrinkage, $W_2=105.06-18.23=86.83$ nm. Because $W^2$ is proportional to $E_b-kT$,

$$E_{b2}=kT+(E_{b1}-kT)\left(\frac{W_2}{W_1}\right)^2
=0.02585+0.77415\left(\frac{86.83}{105.06}\right)^2
=0.555\ \mathrm{eV}.$$

The required forward bias, measured from the initial state, is $0.800-0.555=0.245$ V. Without the thermal term it would be 0.250 V, a difference of about 2 percent. This answers part (c).

The first integral also gives the charge. At the surface $|u'|=W/L_D^2$, which is the field of a uniform donor charge $eN$ over the width $W$. The uncovered donor charge therefore falls by

$$N(W_1-W_2)=10^{17}\times1.823\times10^{-6}
=1.8\times10^{11}\ \text{elementary charges per cm}^2.$$

## The model and a real diode

The parameters are meant as rough values for a GaAs Schottky diode, and the results are those of the model, not measurements. One assumption open to doubt in such a diode is that $\beta$ keeps its bulk value inside the layer. The surface field is 0.15 MV/cm, below a rough breakdown field of 0.5 MV/cm, but strong enough to alter absorption near the band edge. With $\mu$ the reduced mass of electron and hole, here 0.06 free-electron masses, and $F$ the field, the energy that measures this alteration is $(e^2F^2\hbar^2/2\mu)^{1/3}=52$ meV, twice $kT$. If the layer has its own constant coefficient $\beta_l$, the exponent becomes $-(\alpha+\beta_l)W$, and the shrinkage is $\ln1.20/(\alpha+\beta_l)$. For $\beta_l=0$ this is 20.3 nm, and for $\beta_l=2\beta$ it is 16.6 nm. These are illustrative cases, not limits on the error. They show that the second digit of "18 nm" depends on the optical model.

The cancellation of the prefactor is equally important. If the lamp power or the collection drifts upward by 1 percent between the two readings, the formula reports 1.0 nm of shrinkage that did not occur. An error in $K$ acts differently: it changes the inferred shrinkage in inverse proportion.

The external circuit also has a part to play, because it holds the bending and carries away the photocurrent. Suppose instead that the contact floats. Light of photon energy 2.33 eV, entering at 1 mW/cm², can supply at most $J_{ph}=4.3\times10^{-4}$ A/cm² if every photon gives one collected hole. The bending then falls until the electron current over the barrier balances the hole current:

$$J_0\left(e^{eV/kT}-1\right)=J_{ph},\qquad
V=\frac{kT}{e}\ln\left(1+\frac{J_{ph}}{J_0}\right).$$

If 0.80 eV is the bending in the dark at zero voltage, thermionic emission over the barrier has $J_0=6.1\times10^{-9}$ A/cm², which gives $V=0.29$ V. This value is an upper estimate, because two effects are left out of $J_0$. The image force lowers the barrier, and electrons tunnel through its thin top. The characteristic tunnelling energy, 6.3 meV, is only a quarter of $kT$, but with a barrier many times $kT$ high it still matters. A WKB estimate for the image-lowered parabolic barrier raises the current by a factor of about 9 to 11, depending on how reflection near the top is treated, and lowers $V$ by roughly 0.06 V. The photovoltage is then still comparable with the 0.245 V of the example. The luminescence ratio would still refer to the widths under light, provided the bending remained strong, but those widths could not be assigned to the diode in the dark.

Other omissions are smaller for these numbers:

- At 1 mW/cm² the hole density below the layer cannot exceed $J_{ph}\tau/(eL)\approx3\times10^{10}\ \mathrm{cm^{-3}}$, a value reached only if every photon gave a hole at the edge and none were lost. With a sharp edge that loses no holes, the largest density is $e^{-\alpha W}\alpha L/(1+\alpha L)=0.35$ of this value. Even this bound is far below the donor density, so the excitation is weak.
- With a rough radiative coefficient of $2\times10^{-10}\ \mathrm{cm^3/s}$ and a lifetime of 1.25 ns, about 2.5 percent of bulk recombination is radiative. A reabsorbed photon therefore seldom produces another.
- For a refractive index of 3.6, giving all the emitted light the most oblique path that can still escape changes the result from 18.23 to 18.16 nm.
- Real band-edge emission spans a range of $\beta$, and the factor $1/(1+\beta L)$ then favours the weakly absorbed part, so diffusion no longer cancels exactly. For an illustrative even spread of $\beta$ from 0 to $2\times10^4\ \mathrm{cm^{-1}}$ the result is 18.3 nm without diffusion and 18.7 nm for $L=1000$ nm.
- The donor density is 0.23 of the conduction-band density of states, so Boltzmann statistics are a fair approximation but not a perfect one.

The numerical check contain the values used here, except the WKB estimate, the factor 0.35, the results for a spread of $\beta$, and the near-flat values 15.4 nm, 1.17 and 2.3.

## Calculated quantities

```
alpha, beta, sum: 9.0e+04, 1.0e+04, 1.0e+05 per cm
Intensity ratio and its logarithm: 1.20, 0.18232
Shrinkage, formula: 18.232 nm = 1.8232e-06 cm
Shrinkage, root search on depth integral: 18.232 nm
Linear estimate: 20.00 nm
Growth for a 20 percent fall: 22.31 nm
Temperature, kT: 300 K, 25.85 meV
Donors, dielectric constant: 1.0e+17 per cm3, 12.9
Debye length: 13.58 nm
Bending before, after: 0.800, 0.555 eV
Width before, after: 105.06, 86.83 nm
Forward bias needed: 0.245 V
Forward bias without thermal edge term: 0.250 V
Change of areal donor charge: 1.82e+11 e per cm2
Hole diffusivity, lifetime: 8.0 cm2/s, 1.25 ns
Full ratio, L=1000 nm, v=1e7 cm/s: 1.20000
Full ratio, L=300 nm, v=1e7 cm/s: 1.20000
Full ratio, L=1000 nm, v=1e5 cm/s: 1.20000
Near-flat bending before, after: 0.0697, 0.0291 eV
Near-flat full ratio (law would say 1.20): 1.1535
Entering power, photon energy: 1.0 mW/cm2, 2.33 eV
Largest photocurrent density: 4.29e-04 A/cm2
Barrier height from Fermi level: 0.838 eV
Saturation current density: 6.05e-09 A/cm2
Floating-contact photovoltage: 0.289 V
Forward diode current density at the bias: 8.02e-05 A/cm2
Width error per 1 percent prefactor drift: 1.00 nm
Surface field, rough breakdown field: 0.147, 0.5 MV/cm
Electro-optic energy at surface field: 51.7 meV
Shrinkage if beta in layer is zero: 20.26 nm
Shrinkage if beta in layer doubles: 16.57 nm
Tunnelling energy E00: 6.32 meV
Donor density / band density of states: 0.230
Hole density scale: 3.35e+10 per cm3
Radiative fraction (recycling scale): 0.025
Shrinkage with most oblique escape: 18.16 nm
```
